# Mermin's number-conserving damping: Drude and static Lindhard limits of one response: verification in Python

```python
"""
Result under test: the number-conserving (Mermin) permittivity
  eps_M(q,w) = 1 + z*A / (w + i*g*A/B),   z = w + i*g,
  A = eps_L(q,z) - 1,   B = eps_L(q,0) - 1,
tends to the damped Drude form 1 - wp^2/(w*(w + i*g)) as q -> 0 at fixed w,
and to the undamped static Lindhard value eps_L(q,0) as w -> 0 at fixed q.
Symbols: q wavevector, w frequency, g relaxation rate, wp plasma frequency,
eps_L Lindhard permittivity. Fields vary as exp(i*q*x - i*w*t).
In the resist example frequencies and rates are energies in eV, q is in 1/nm.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

mp.mp.dps = 40


def close(value, reference, tolerance):
    return abs(value - reference) <= tolerance * abs(reference)


# ---------------------------------------------------------------------------
# Time propagation of a density matrix on a ring (hbar = mass = 1)
# ---------------------------------------------------------------------------
k_ring = 0.3 * np.arange(-18, 19)
energy_ring = k_ring**2 / 2
kinetic = np.diag(energy_ring).astype(complex)
shift = 3                                   # q = 3 steps of the ring momentum
upper = np.arange(shift, len(k_ring))
lower = np.arange(len(k_ring) - shift)
rate_ring, drive = 0.5, 1e-3


def fermi(energy):
    return 1 / (np.exp((energy - 1.0) / 0.5) + 1)


def wave(amplitude):
    """Matrix of a real potential whose exp(iqx) component is amplitude."""
    matrix = np.zeros_like(kinetic)
    matrix[upper, lower] = amplitude
    matrix[lower, upper] = np.conj(amplitude)
    return matrix


def equilibrium(hamiltonian):
    levels, states = np.linalg.eigh(hamiltonian)
    return (states * fermi(levels)) @ states.conj().T


def density(rho):
    return rho[upper, lower].sum()


static_diag = density(equilibrium(kinetic + wave(drive))) / drive
rho_zero = equilibrium(kinetic)


def propagate(frequency, conserving, duration=50.0, dt=0.1):
    """Return density response and (q*current)/drive, phase removed."""
    def slope(time, rho):
        ham = kinetic + wave(drive * np.exp(-1j * frequency * time))
        target = rho_zero
        if conserving:
            mu_shift = -density(rho) / static_diag
            target = equilibrium(kinetic - wave(mu_shift))
        return -1j * (ham @ rho - rho @ ham) - rate_ring * (rho - target)

    rho = rho_zero.copy()
    steps = int(round(duration / dt))
    for i in range(steps):
        t = i * dt
        s1 = slope(t, rho)
        s2 = slope(t + dt / 2, rho + dt / 2 * s1)
        s3 = slope(t + dt / 2, rho + dt / 2 * s2)
        s4 = slope(t + dt, rho + dt * s3)
        rho = rho + dt / 6 * (s1 + 2 * s2 + 2 * s3 + s4)
    phase = np.exp(1j * frequency * steps * dt) / drive
    transition = energy_ring[upper] - energy_ring[lower]
    flux = (transition * rho[upper, lower]).sum()
    return density(rho) * phase, flux * phase


def chi_ring(z):
    numerator = fermi(energy_ring[lower]) - fermi(energy_ring[upper])
    return (numerator / (z + energy_ring[lower] - energy_ring[upper])).sum()


w_ring = 0.7
z_ring = w_ring + 1j * rate_ring
chi_z, chi_0 = chi_ring(z_ring), chi_ring(0.0)
chi_mermin = z_ring * chi_z / (w_ring + 1j * rate_ring * chi_z / chi_0)
dn_cons, flux_cons = propagate(w_ring, True)
dn_bare, flux_bare = propagate(w_ring, False)
dn_static, _ = propagate(0.0, True)
dn_static_bare, _ = propagate(0.0, False)
assert close(static_diag, chi_0, 1e-4)
assert close(dn_cons, chi_mermin, 1e-3)
assert close(dn_bare, chi_z, 1e-3)
assert close(flux_cons, w_ring * dn_cons, 1e-3)      # continuity holds
assert close(flux_bare, z_ring * dn_bare, 1e-3)      # continuity broken
assert close(dn_static, static_diag, 1e-3)           # true static response
assert close(dn_static_bare, chi_ring(1j * rate_ring), 1e-3)
assert abs(dn_static_bare / static_diag - 1) > 0.05


# ---------------------------------------------------------------------------
# Lindhard function in three dimensions at zero temperature
# ---------------------------------------------------------------------------
def lindhard_shape(q_red, z_red):
    """-chi/N0, with q in units of k_F and frequency in units of 2*E_F."""
    half, u = mp.mpf(q_red) / 2, mp.mpmathify(z_red) / q_red

    def part(w):
        return (1 - w**2) * mp.log((w + 1) / (w - 1))
    value = mp.mpf(1) / 2 + (part(half - u) + part(half + u)) / (8 * half)
    return mp.re(value) if z_red == 0 else value


nodes, weights = np.polynomial.legendre.leggauss(160)
radius, cosine = np.meshgrid((nodes + 1) / 2, nodes, indexing="ij")
volume = np.outer(weights / 2, weights) * 2 * np.pi * radius**2
for q_red, z_red in [(0.3, 0.6 + 0.3j), (1.1, 0.2 + 0.3j), (2.4, 1.5 + 0.4j)]:
    k_along = radius * cosine
    kernel = (1 / (z_red - q_red * k_along - q_red**2 / 2)
              - 1 / (z_red - q_red * k_along + q_red**2 / 2))
    chi_sphere = 2 / (2 * np.pi)**3 * (volume * kernel).sum()
    assert close(complex(lindhard_shape(q_red, z_red)),
                 -np.pi**2 * chi_sphere, 1e-7)
for q_red in (0.3, 1.1):
    def disc(x):
        return 1 - x * x
    pole_plus = quad(disc, -1, 1, weight="cauchy", wvar=q_red / 2)[0]
    pole_minus = quad(disc, -1, 1, weight="cauchy", wvar=-q_red / 2)[0]
    chi_sphere = (pole_plus - pole_minus) / (4 * np.pi**2 * q_red)
    assert close(float(lindhard_shape(q_red, 0)),
                 -np.pi**2 * chi_sphere, 1e-7)

# ---------------------------------------------------------------------------
# Resist-like electron gas: rough inputs and derived parameters
# ---------------------------------------------------------------------------
mass_density = 1.2          # g/cm3, rough
gamma = 10.0                # eV, rough
refractive_index = 1.5      # rough
optical_gap = 5.0           # eV, rough
electron_energy, loss_energy = 80.0, 20.0   # eV
temperature = 300.0         # K
monomer_mass = 5 * 12.011 + 8 * 1.008 + 2 * 15.999     # g/mol, C5H8O2
valence = 5 * 4 + 8 * 1 + 2 * 6
n_cm3 = mass_density * const.N_A / monomer_mass * valence
n_si = n_cm3 * 1e6
ev, hbar, m_e = const.e, const.hbar, const.m_e
plasma = hbar * np.sqrt(n_si * ev**2 / (const.epsilon_0 * m_e)) / ev
k_f = (3 * np.pi**2 * n_si)**(1 / 3) * 1e-9            # 1/nm
e_f = (hbar * k_f * 1e9)**2 / (2 * m_e) / ev           # eV
hv = 2 * e_f / k_f                                     # hbar*v_F, eV nm
k_tf = np.sqrt(3 * n_si * ev / (2 * e_f * const.epsilon_0)) * 1e-9
diffusion = hv**2 / (3 * gamma)                        # hbar*D, eV nm2


def lindhard(q, z):
    return 1 + (k_tf / q)**2 * lindhard_shape(q / k_f, z / (2 * e_f))


def mermin(q, energy, g=gamma):
    z = mp.mpc(energy, g)
    a, b = lindhard(q, z) - 1, lindhard(q, 0) - 1
    return 1 + z * a / (energy + 1j * g * a / b)


def drude(energy, g=gamma):
    return 1 - plasma**2 / (energy * (energy + 1j * g))


def loss(eps):
    return complex(-1 / eps).imag


def peak(permittivity):
    found = minimize_scalar(lambda e: -loss(permittivity(e)),
                            bounds=(5, 50), method="bounded")
    return found.x


# Zero-wavevector limit and its leading correction
q_tiny = 1e-3 * k_f
for energy in (3.0, 20.0, 40.0):
    z = energy + 1j * gamma
    exact = mermin(q_tiny, energy)
    assert close(exact, drude(energy), 1e-4)
    correction = (hv * q_tiny / z)**2 * (0.6 + 1j * gamma / (3 * energy))
    assert close((exact - 1) / (drude(energy) - 1) - 1, correction, 1e-3)
    assert close(lindhard(q_tiny, z), 1 - plasma**2 / z**2, 1e-4)

# Zero-frequency limit for several damping rates, and its leading correction
for q in (0.2 * k_f, 0.9 * k_f, 2.5 * k_f):
    for g in (1.0, 10.0, 30.0):
        static = lindhard(q, 0)
        tiny = 1e-6
        exact = mermin(q, tiny, g)
        assert close(exact, static, 1e-4)
        delay = ((static - 1) / (lindhard(q, 1j * g) - 1) - 1) / g
        assert close((exact - static) / tiny, 1j * (static - 1) * delay, 1e-3)

# Diffusive form joining both limits
for ratio in (0.1, 1.0, 10.0):
    energy = ratio * diffusion * q_tiny**2
    joined = 1 + k_tf**2 * diffusion / (diffusion * q_tiny**2 - 1j * energy)
    assert close(mermin(q_tiny, energy), joined, 1e-3)

# ---------------------------------------------------------------------------
# Worked example at the smallest wavevector transfer
# ---------------------------------------------------------------------------
def wavenumber(energy):
    return np.sqrt(2 * m_e * energy * ev) / hbar * 1e-9


q_ex = wavenumber(electron_energy) - wavenumber(electron_energy - loss_energy)
z_ex = loss_energy + 1j * gamma
eps_mermin = mermin(q_ex, loss_energy)
eps_bare = lindhard(q_ex, z_ex)
eps_bare_zero = 1 - plasma**2 / z_ex**2
static_ex = float(lindhard(q_ex, 0))
static_bare = float(mp.re(lindhard(q_ex, 1j * gamma)))
delay_fs = ((static_ex - 1) / (static_bare - 1) - 1) * hbar / (gamma * ev)
delay_fs *= 1e15

# Neglected binding: one oscillator with the rough refractive index
binding = plasma / np.sqrt(refractive_index**2 - 1)


def bound(energy):
    return 1 + plasma**2 / (binding**2 - energy**2 - 1j * gamma * energy)


assert close(bound(1e-6).real, refractive_index**2, 1e-6)
below = quad(lambda e: loss(drude(e)), 1e-9, optical_gap)[0]
above = quad(lambda e: loss(drude(e)), optical_gap, np.inf)[0]
gap_share = below / (below + above)

# Neglected exchange: second derivative of the Dirac exchange energy density
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
n_au = n_si * (bohr_nm * 1e-9)**3
kernel_x = mp.diff(lambda n: -mp.mpf(3) / 4 * mp.cbrt(3 / mp.pi)
                   * n**(mp.mpf(4) / 3), n_au, 2)
local_field = float(-kernel_x * (q_ex * bohr_nm)**2 / (4 * mp.pi))
assert close(local_field, q_ex**2 / (4 * k_f**2), 1e-6)


def with_exchange(eps):
    return 1 + (eps - 1) / (1 - local_field * (eps - 1))


def show(label, value, unit="", digits=4):
    if isinstance(value, (complex, mp.mpc)):
        value = complex(value)
        text = f"{value.real:.{digits}g} {value.imag:+.{digits}g}i"
    else:
        text = f"{float(value):.{digits}g}"
    print(f"{label}: {text} {unit}".rstrip())


show("ring: propagated response", complex(dn_cons))
show("ring: conserving formula", complex(chi_mermin))
show("ring: q*j/(w*dn), conserving", complex(flux_cons / (w_ring * dn_cons)))
show("ring: q*j/(w*dn), bare", complex(flux_bare / (w_ring * dn_bare)))
show("ring: static ratio, conserving", (dn_static / static_diag).real)
show("ring: static ratio, bare", (dn_static_bare / static_diag).real)
show("mass density (rough)", mass_density, "g/cm3")
show("monomer molar mass", monomer_mass, "g/mol", 5)
show("valence electrons per monomer", valence)
show("valence-electron density", n_cm3, "cm^-3")
show("damping hbar*gamma (rough)", gamma, "eV")
show("plasma energy", plasma, "eV")
show("Fermi energy", e_f, "eV")
show("Fermi wavevector", k_f, "1/nm")
show("hbar*v_F", hv, "eV nm")
show("Thomas-Fermi wavevector", k_tf, "1/nm")
show("diffusion constant D", diffusion * ev / hbar * 1e-14, "cm2/s")
show("electron energy", electron_energy, "eV")
show("energy loss", loss_energy, "eV")
show("smallest wavevector transfer q1", q_ex, "1/nm")
show("Drude eps at 20 eV, q=0", drude(loss_energy))
show("bare-substitution eps at 20 eV, q=0", eps_bare_zero)
show("Mermin eps at 20 eV, q1", eps_mermin)
show("bare-substitution eps at 20 eV, q1", eps_bare)
show("loss function at 20 eV, Drude q=0", loss(drude(loss_energy)))
show("loss function at 20 eV, bare q=0", loss(eps_bare_zero))
show("loss function at 20 eV, Mermin q1", loss(eps_mermin))
show("loss function at 20 eV, bare q1", loss(eps_bare))
show("loss peak, Drude q=0", peak(drude), "eV")
show("loss peak, Mermin q1", peak(lambda e: mermin(q_ex, e)), "eV")
show("static Lindhard eps at q1", static_ex)
show("Mermin eps at 1e-6 eV, q1", mermin(q_ex, 1e-6))
show("bare-substitution static eps at q1", static_bare)
show("density relaxation time at q1", delay_fs, "fs")
q_small = 0.1
cross = diffusion * q_small**2
show("crossover energy hbar*D*q^2 at 0.1/nm", cross, "eV")
show("static Lindhard eps at 0.1/nm", lindhard(q_small, 0))
for factor in (0.01, 1, 100):
    show(f"Mermin eps at 0.1/nm, {factor} x crossover",
         mermin(q_small, factor * cross))
    show(f"Drude eps at {factor} x crossover", drude(factor * cross))
show("refractive index (rough)", refractive_index)
show("neglected binding: oscillator energy", binding, "eV")
show("neglected binding: loss peak at q=0", peak(bound), "eV")
show("neglected binding: loss at 20 eV, q=0", loss(bound(loss_energy)))
show("optical gap (rough)", optical_gap, "eV")
show("Drude loss area below gap", 100 * gap_share, "%", 3)
show("exchange local-field factor at q1", local_field)
show("with static exchange kernel: loss at 20 eV, q1", loss(with_exchange(eps_mermin)))
show("with exchange: static eps at q1", with_exchange(static_ex))
show("k_B*T/E_F at 300 K", const.k * temperature / ev / e_f, "", 3)
show("hbar*gamma/E_F", gamma / e_f, "", 3)
show("loss at 20 eV, q1, damping 8 eV", loss(mermin(q_ex, loss_energy, 8.0)))
show("loss at 20 eV, q1, damping 12 eV", loss(mermin(q_ex, loss_energy, 12.0)))
print("success")
```

It prints:

```
ring: propagated response: -4.187 -3.347i
ring: conserving formula: -4.187 -3.347i
ring: q*j/(w*dn), conserving: 1 -5.165e-07i
ring: q*j/(w*dn), bare: 1 +0.7143i
ring: static ratio, conserving: 1
ring: static ratio, bare: 0.7031
mass density (rough): 1.2 g/cm3
monomer molar mass: 100.12 g/mol
valence electrons per monomer: 40
valence-electron density: 2.887e+23 cm^-3
damping hbar*gamma (rough): 10 eV
plasma energy: 19.95 eV
Fermi energy: 15.93 eV
Fermi wavevector: 20.45 1/nm
hbar*v_F: 1.558 eV nm
Thomas-Fermi wavevector: 22.18 1/nm
diffusion constant D: 1.229 cm2/s
electron energy: 80 eV
energy loss: 20 eV
smallest wavevector transfer q1: 6.139 1/nm
Drude eps at 20 eV, q=0: 0.2038 +0.3981i
bare-substitution eps at 20 eV, q=0: 0.5223 +0.637i
Mermin eps at 20 eV, q1: 0.1656 +0.5078i
bare-substitution eps at 20 eV, q1: 0.5611 +0.7271i
loss function at 20 eV, Drude q=0: 1.99
loss function at 20 eV, bare q=0: 0.9388
loss function at 20 eV, Mermin q1: 1.78
loss function at 20 eV, bare q1: 0.862
loss peak, Drude q=0: 19.33 eV
loss peak, Mermin q1: 20.61 eV
static Lindhard eps at q1: 13.96
Mermin eps at 1e-6 eV, q1: 13.96 +5.12e-06i
bare-substitution static eps at q1: 3.616
density relaxation time at q1: 0.2601 fs
crossover energy hbar*D*q^2 at 0.1/nm: 0.0008092 eV
static Lindhard eps at 0.1/nm: 4.92e+04
Mermin eps at 0.1/nm, 0.01 x crossover: 4.919e+04 +492i
Drude eps at 0.01 x crossover: -2.981 +4.92e+06i
Mermin eps at 0.1/nm, 1 x crossover: 2.46e+04 +2.46e+04i
Drude eps at 1 x crossover: -2.981 +4.92e+04i
Mermin eps at 0.1/nm, 100 x crossover: 1.939 +491.9i
Drude eps at 100 x crossover: -2.981 +491.9i
refractive index (rough): 1.5
neglected binding: oscillator energy: 17.85 eV
neglected binding: loss peak at q=0: 26.3 eV
neglected binding: loss at 20 eV, q=0: 0.5678
optical gap (rough): 5 eV
Drude loss area below gap: 1.22 %
exchange local-field factor at q1: 0.02254
with static exchange kernel: loss at 20 eV, q1: 1.811
with exchange: static eps at q1: 19.3
k_B*T/E_F at 300 K: 0.00162
hbar*gamma/E_F: 0.628
loss at 20 eV, q1, damping 8 eV: 2.136
loss at 20 eV, q1, damping 12 eV: 1.52
success
```
